# Surface-stress response to charge and electrode-potential response to strain: verification in Python

```python
"""Electrocapillary coupling of a polarisable solid electrode.

Result under test:  (d f / d q) at fixed e  =  (d E / d e) at fixed q
  e : elastic area strain, area = (1 + e) * reference area
  q : electrode charge per REFERENCE area of one face
  f : surface stress of one face, conjugate to e
  E : electrode potential relative to the plane of counter-ions
Model: jellium slab, Kohn-Sham subbands at zero temperature, local exchange
and Wigner correlation; each face has a dielectric layer and an ion plane.
f comes from an integral of stresses and E from the Fermi level.
The slab tension contains a bulk part that does not depend on q.
Function inputs and outputs use eV, angstrom, volt and elementary charge;
the inside of the slab solver uses atomic units.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] / const.angstrom
MICRO_PER_CM2 = const.e / const.angstrom**2 * 100.0  # e/A^2 -> uC/cm^2
NEWTON_PER_M = const.e / const.angstrom**2           # eV/A^2 -> N/m

DENSITY = 0.06      # background density, electrons per cubic angstrom
METAL = 15.0        # slab thickness, angstrom
SOLVENT = 1.5       # start of dielectric outside the metal edge, angstrom
ION = 4.0           # ion plane outside the metal edge, angstrom
OUTSIDE = 7.0       # hard wall outside the metal edge, angstrom
PERMITTIVITY = 10.0  # relative permittivity of the compact layer
STEP = 0.1          # grid spacing, angstrom
CHARGE = 0.003      # working charge, e per square angstrom
DE = 0.002          # strain step for central differences
DQ = 0.0005         # charge step for central differences, e/A^2
MIX = 0.1
saved_potentials = {}


def exchange_correlation(density):
    """Energy per volume and potential, in atomic units."""
    n = np.maximum(density, 1e-30)
    radius = (3 / (4 * np.pi * n)) ** (1 / 3)
    root = (3 * n / np.pi) ** (1 / 3)
    corr = -0.44 / (radius + 7.8)
    energy = n * (-0.75 * root + corr)
    potential = -root + corr - radius / 3 * 0.44 / (radius + 7.8) ** 2
    return energy, potential


def fill_subbands(levels, electrons):
    """Fermi level and areal density of each two-dimensional subband."""
    for count in range(1, len(levels)):
        fermi = (np.pi * electrons + levels[:count].sum()) / count
        if fermi <= levels[count]:
            return fermi, np.maximum(fermi - levels, 0) / np.pi
    raise RuntimeError("too few subbands")


def solve(strain, charge, thickness=METAL, normal_strain=0.0, spacing=STEP):
    """Self-consistent slab: potential, stress per face, energy of slab."""
    area = 1 + strain
    h = spacing / BOHR
    cells = 2 * round((thickness / 2 + OUTSIDE) / spacing)
    z = (np.arange(cells) - (cells - 1) / 2) * h
    half = thickness * (1 + normal_strain) / 2 / BOHR
    cover = np.clip((half - abs(z)) / h + 0.5, 0, 1)
    total = DENSITY * BOHR**2 * thickness
    q = charge * BOHR**2
    sheet = np.clip(1 - abs(abs(z) - half - ION / BOHR) / h, 0, None) / h
    fixed = total / area * cover / (cover.sum() * h) - q / area * sheet
    faces = z[:-1] + h / 2
    wet = np.clip((abs(faces) - half - SOLVENT / BOHR) / h + 0.5, 0, 1)
    inverse_eps = 1 - wet + wet / PERMITTIVITY
    electrons = (total - 2 * q) / area
    hopping = np.full(cells - 1, -0.5 / h**2)
    v = saved_potentials.get(cells, -0.33 * cover).copy()
    inputs, residuals = [], []
    for _ in range(400):
        levels, vectors = eigh_tridiagonal(
            1 / h**2 + v, hopping, select="i", select_range=(0, 12))
        fermi, filling = fill_subbands(levels, electrons)
        n = (vectors**2 / h) @ filling
        n = (n + n[::-1]) / 2
        displacement = 4 * np.pi * h * np.cumsum(fixed - n)[:-1]
        drops = h * displacement * inverse_eps
        phi = np.append(np.cumsum(drops[::-1])[::-1], 0.0)
        phi = (phi + phi[::-1]) / 2
        exc, vxc = exchange_correlation(n)
        residual = vxc - phi - v
        if np.max(abs(residual)) < 3e-10:
            break
        inputs = (inputs + [v])[-9:]
        residuals = (residuals + [residual])[-9:]
        change = MIX * residual
        if len(inputs) > 1:
            dx = np.diff(np.array(inputs), axis=0).T
            dr = np.diff(np.array(residuals), axis=0).T
            weights = np.linalg.lstsq(dr, residual, rcond=None)[0]
            change = change - (dx + MIX * dr) @ weights
        v = v + change * min(1.0, 0.3 / np.max(abs(change)))
    else:
        raise RuntimeError("self-consistency not reached")
    saved_potentials[cells] = v
    electrostatic = h * np.sum(displacement**2 * inverse_eps) / (8 * np.pi)
    in_plane = np.pi / 2 * np.sum(filling**2)
    normal_kinetic = filling @ levels - h * np.sum(v * n)
    energy = area * (in_plane + normal_kinetic + electrostatic
                     + h * exc.sum())
    tension = -in_plane - electrostatic + h * np.sum(exc - n * vxc)
    phi_ion = h * np.sum(sheet * phi) / 2
    tail = h * n[abs(z) > half + ION / BOHR].sum() / 2
    return SimpleNamespace(
        E=(-fermi - phi_ion) * HARTREE,
        f=tension / 2 * HARTREE / BOHR**2,
        U=energy * HARTREE / BOHR**2,
        tail=tail / BOHR**2)


def responses(strain, charge):
    """Both sides of the equality, and the differential capacitance."""
    plus, minus = solve(strain, charge + DQ), solve(strain, charge - DQ)
    wide, narrow = solve(strain + DE, charge), solve(strain - DE, charge)
    return SimpleNamespace(
        stress_side=(plus.f - minus.f) / (2 * DQ),
        potential_side=(wide.E - narrow.E) / (2 * DE),
        capacitance=2 * DQ / (plus.E - minus.E),
        f_energy=(wide.U - narrow.U) / (4 * DE),
        E_energy=(plus.U - minus.U) / (4 * DQ))


# Finite-difference truncation sets the tolerance of 0.003 V used below.
TOL = 0.003
neutral = solve(0, 0)
work = solve(0, CHARGE)
cases = {}
for case in [(0.0, 0.0), (0.0, CHARGE), (0.0, -0.002), (0.03, CHARGE)]:
    cases[case] = responses(*case)
    assert abs(cases[case].stress_side - cases[case].potential_side) < TOL
zero, main = cases[(0.0, 0.0)], cases[(0.0, CHARGE)]
coupling, capacitance = main.potential_side, main.capacitance

# Stress integral and Fermi level against differences of the total energy.
assert abs(main.f_energy - work.f) < 1e-4
assert abs(main.E_energy - work.E) < TOL

# Holding charge per actual area instead adds charge / capacitance.
fixed_density = (solve(DE, CHARGE * (1 + DE)).E
                 - solve(-DE, CHARGE * (1 - DE)).E) / (2 * DE)
assert abs(fixed_density - coupling - CHARGE / capacitance) < TOL


def charge_at_potential(strain, target):
    """Charge that keeps the potential at target in a strained electrode."""
    charge = CHARGE
    for _ in range(12):
        error = solve(strain, charge).E - target
        if abs(error) < 1e-8:
            return charge
        charge -= error * capacitance
    raise RuntimeError("potential not reached")


charge_response = (charge_at_potential(DE, work.E)
                   - charge_at_potential(-DE, work.E)) / (2 * DE)
assert abs(charge_response / capacitance + coupling) < TOL

# Same equality with normal contraction tied to area strain (Poisson 1/3).
# The contraction moves each face by less than a tenth of a grid cell, so the
# contracting-slab couplings come out about 0.04 V too high at this spacing.
# Both sides share this error, so their agreement does not reveal it.
POISSON = 1 / 3
contraction = -POISSON / (1 - POISSON)


def tied(strain, charge):
    return solve(strain, charge, normal_strain=contraction * strain)


tied_stress_side = (tied(DE, CHARGE + DQ).U - tied(DE, CHARGE - DQ).U
                    - tied(-DE, CHARGE + DQ).U
                    + tied(-DE, CHARGE - DQ).U) / (8 * DE * DQ)
tied_coupling = (tied(DE, CHARGE).E - tied(-DE, CHARGE).E) / (2 * DE)
tied_zero = (tied(DE, 0).E - tied(-DE, 0).E) / (2 * DE)
assert abs(tied_stress_side - tied_coupling) < TOL

# Coupling at zero charge for a thicker slab and for half the grid spacing.
# The thicker slab adds two subband periods, so its subbands are filled to a
# similar stage. This comparison does not show the size effect: at thicknesses
# in between, the coupling changes by more than 1 V.
fermi_k = (3 * np.pi**2 * DENSITY) ** (1 / 3)
thick = 0.2 * round((METAL + 2 * np.pi / fermi_k) / 0.2)
thick_zero = (solve(DE, 0, thickness=thick).E
              - solve(-DE, 0, thickness=thick).E) / (2 * DE)
fine_zero = (solve(DE, 0, spacing=STEP / 2).E
             - solve(-DE, 0, spacing=STEP / 2).E) / (2 * DE)

# Diffuse layer (Gouy-Chapman), tension from an integral of the field.
TEMPERATURE, MOLAR, WATER = 298.0, 0.1, 78.0
thermal = const.k * TEMPERATURE / const.e
scale = np.sqrt(8 * WATER * const.epsilon_0 * const.k * TEMPERATURE
                * MOLAR * 1000 * const.N_A)
sigma = CHARGE * const.e / const.angstrom**2


def diffuse_tension(density):
    surface = 2 * thermal * np.arcsinh(density / scale)
    return -quad(lambda p: scale * np.sinh(p / (2 * thermal)),
                 0, surface, epsabs=1e-13)[0]


ratio = sigma / scale
diffuse_coupling = -2 * thermal * ratio / np.sqrt(1 + ratio**2)
difference = 1e-3 * sigma
numerical = (diffuse_tension(sigma + difference)
             - diffuse_tension(sigma - difference)) / (2 * difference)
assert abs(numerical - diffuse_coupling) < 1e-5


# Leakage: amplitude of the open-circuit signal under cyclic strain.
def amplitude_factor(omega_tau):
    return omega_tau / np.sqrt(1 + omega_tau**2)


times = np.linspace(40, 40 + 2 * np.pi, 2001)
trace = solve_ivp(lambda t, y: np.cos(t) - y / 2, (0, times[-1]), [0.0],
                  t_eval=times, rtol=1e-9, atol=1e-11, max_step=0.1)
assert abs(np.max(trace.y[0]) - amplitude_factor(2.0)) < 1e-4
RESISTANCE, FREQUENCY = 1e5, 20.0  # ohm cm^2, Hz
omega_tau = (2 * np.pi * FREQUENCY * RESISTANCE
             * capacitance * MICRO_PER_CM2 * 1e-6)

VOLTAGE_STEP, SMALL_STRAIN = 0.1, 1e-4
stress_change = capacitance * main.stress_side * VOLTAGE_STEP
field = sigma / (const.epsilon_0 * PERMITTIVITY) * 1e-8


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Input background density", DENSITY, "electrons/A^3")
show("Input slab thickness", METAL, "A")
show("Input dielectric start outside metal edge", SOLVENT, "A")
show("Input ion plane outside metal edge", ION, "A")
show("Input hard wall outside metal edge", OUTSIDE, "A")
show("Input compact-layer relative permittivity", PERMITTIVITY, "(none)")
show("Input grid spacing", STEP, "A")
show("Strain step", DE, "(none)")
show("Charge step", DQ, "e/A^2")
show("Working charge q", CHARGE, "e/A^2")
show("Working charge q, converted", CHARGE * MICRO_PER_CM2, "uC/cm^2")
show("Potential E at zero charge", neutral.E, "V")
show("Potential E at working charge", work.E, "V")
show("Potential shift from zero charge", work.E - neutral.E, "V")
for (strain, charge), value in cases.items():
    name = f"e={strain:g}, q={charge:g} e/A^2"
    show(f"df/dq at {name}", value.stress_side, "V", 5)
    show(f"dE/de at {name}", value.potential_side, "V", 5)
show("Slab tension per face, stress integral", work.f, "eV/A^2", 6)
show("Slab tension per face, energy slope", main.f_energy, "eV/A^2", 6)
show("Potential from energy slope", main.E_energy, "V", 5)
show("Capacitance C at working charge", capacitance, "e/(V A^2)")
show("Capacitance C, converted", capacitance * MICRO_PER_CM2, "uF/cm^2")
show("dE/de at fixed charge per actual area", fixed_density, "V")
show("Correction q/C", CHARGE / capacitance, "V")
show("dq/de at fixed potential", charge_response, "e/A^2")
show("-C times coupling", -capacitance * coupling, "e/A^2")
show("Potential step", VOLTAGE_STEP, "V")
show("Stress change for this step (linear)", stress_change, "eV/A^2")
show("Stress change, converted", stress_change * NEWTON_PER_M, "N/m")
show("Small area strain", SMALL_STRAIN, "(none)")
show("Open-circuit signal", coupling * SMALL_STRAIN, "V")
show("Poisson ratio for normal contraction", POISSON, "(none)")
show("Contracting slab, stress side", tied_stress_side, "V", 5)
show("Contracting slab, potential side", tied_coupling, "V", 5)
show("Contracting slab, coupling at zero charge", tied_zero, "V")
show("Thicker slab thickness", thick, "A")
show("Thicker slab, coupling at zero charge", thick_zero, "V")
show("Half grid spacing, coupling at zero charge", fine_zero, "V")
show("Temperature for diffuse layer", TEMPERATURE, "K")
show("Salt concentration (1:1)", MOLAR, "mol/L")
show("Water relative permittivity (rough)", WATER, "(none)")
show("Diffuse-layer addition to coupling", diffuse_coupling, "V")
show("Leakage resistance (rough)", RESISTANCE, "ohm cm^2")
show("Strain frequency", FREQUENCY, "Hz")
show("Signal lost to leakage", 1 - amplitude_factor(omega_tau), "(fraction)")
show("Phase lead from leakage", np.degrees(np.arctan(1 / omega_tau)), "deg")
show("Field in compact layer", field, "MV/cm")
show("Electron tail beyond ion plane / q", work.tail / CHARGE, "(fraction)")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Input background density: 0.06 electrons/A^3
Input slab thickness: 15 A
Input dielectric start outside metal edge: 1.5 A
Input ion plane outside metal edge: 4 A
Input hard wall outside metal edge: 7 A
Input compact-layer relative permittivity: 10 (none)
Input grid spacing: 0.1 A
Strain step: 0.002 (none)
Charge step: 0.0005 e/A^2
Working charge q: 0.003 e/A^2
Working charge q, converted: 4.807 uC/cm^2
Potential E at zero charge: 3.451 V
Potential E at working charge: 4.148 V
Potential shift from zero charge: 0.6979 V
df/dq at e=0, q=0 e/A^2: 0.031416 V
dE/de at e=0, q=0 e/A^2: 0.031861 V
df/dq at e=0, q=0.003 e/A^2: -0.78354 V
dE/de at e=0, q=0.003 e/A^2: -0.78317 V
df/dq at e=0, q=-0.002 e/A^2: 0.5233 V
dE/de at e=0, q=-0.002 e/A^2: 0.5238 V
df/dq at e=0.03, q=0.003 e/A^2: -0.85473 V
dE/de at e=0.03, q=0.003 e/A^2: -0.85438 V
Slab tension per face, stress integral: -0.316967 eV/A^2
Slab tension per face, energy slope: -0.316969 eV/A^2
Potential from energy slope: 4.1488 V
Capacitance C at working charge: 0.004075 e/(V A^2)
Capacitance C, converted: 6.528 uF/cm^2
dE/de at fixed charge per actual area: -0.04688 V
Correction q/C: 0.7362 V
dq/de at fixed potential: 0.003191 e/A^2
-C times coupling: 0.003191 e/A^2
Potential step: 0.1 V
Stress change for this step (linear): -0.0003193 eV/A^2
Stress change, converted: -0.005115 N/m
Small area strain: 0.0001 (none)
Open-circuit signal: -7.832e-05 V
Poisson ratio for normal contraction: 0.3333 (none)
Contracting slab, stress side: -0.26393 V
Contracting slab, potential side: -0.26353 V
Contracting slab, coupling at zero charge: 0.7065 V
Thicker slab thickness: 20.2 A
Thicker slab, coupling at zero charge: -0.03914 V
Half grid spacing, coupling at zero charge: 0.02908 V
Temperature for diffuse layer: 298 K
Salt concentration (1:1): 0.1 mol/L
Water relative permittivity (rough): 78 (none)
Diffuse-layer addition to coupling: -0.0407 V
Leakage resistance (rough): 1e+05 ohm cm^2
Strain frequency: 20 Hz
Signal lost to leakage: 7.428e-05 (fraction)
Phase lead from leakage: 0.6984 deg
Field in compact layer: 5.429 MV/cm
Electron tail beyond ion plane / q: 0.0005885 (fraction)
ALL CHECKS PASSED
```
